\section*{Space-Charge-Limited Current in a Dielectric with Shallow Traps}

\section*{The problem}

An insulating film of permittivity $\varepsilon$ fills the space between a contact at $x=0$, which injects electrons, and a contact at $x=L$, which collects them. The voltage is $V$. The film has conducting levels, in which electrons move with mobility $\mu$, and $N_t$ traps per unit volume at a depth $E_t$ below those levels. A trapped electron does not move. We seek the steady current density $J$.

The following is assumed throughout, until part (f) examines it.
\begin{itemize}
\item The injecting contact supplies all the charge the film can take, so the field there falls to zero.
\item The current is carried by drift; diffusion and electrons present without injection are neglected.
\item Each trap holds at most one electron and is neutral when empty. The mobility and the rates of capture and release do not depend on the field.
\end{itemize}
Electrons carry charge $-q$ and move towards $+x$, so the electric field points towards $-x$. We write $E(x)\ge 0$ for its magnitude and $J>0$ for the magnitude of the current density. Formulas are in SI form.

\section*{(a) What fraction of the electrons is free?}

\textit{Let $n$ and $n_t$ be the densities of free and trapped electrons. Relate them, and find when $n/(n+n_t)$ is the same everywhere in the film.}

\medskip
In the steady state $n_t$ is constant in time, so at each point capture balances release. With rates that do not depend on the field, this is the same balance as in equilibrium at the same $n$. Free and trapped electrons can therefore be described by one local quasi-Fermi level $E_F(x)$.

Let $E_c$ be the edge of the conducting levels and $N_c$ their effective density. For $E_F$ well below $E_c$,
\begin{equation}
n=N_c\,e^{(E_F-E_c)/kT}.
\end{equation}
An empty trap has statistical weight 1. A filled one has weight $g\,e^{(E_F-E_c+E_t)/kT}$, where $g$ counts the states of the trapped electron ($g=2$ for spin). By the first equation this weight equals $g\,(n/N_c)\,e^{E_t/kT}=n/N_1$, with
\begin{equation}
N_1=\frac{N_c}{g}\,e^{-E_t/kT}.
\end{equation}
The filled share of the traps is the filled weight divided by the sum of both:
\begin{equation}
\frac{n_t}{N_t}=\frac{n/N_1}{1+n/N_1}
\quad\Longrightarrow\quad
n_t=\frac{N_t\,n}{n+N_1}.
\label{occ}
\end{equation}
If $n\ll N_1$, few traps are filled and $n_t=nN_t/N_1$. The free fraction is then
\begin{equation}
\theta=\frac{n}{n+n_t}=\frac{1}{1+N_t/N_1}=\frac{N_1}{N_1+N_t},
\end{equation}
which depends on neither position nor voltage.

The condition $n\ll N_1$ says that the trap level lies several $kT$ above $E_F$. That is the meaning of ``shallow'' here; $E_t$ itself may be many $kT$. Note also that $\theta$ is not the ratio $n/n_t=N_1/N_t$. The two agree only when $\theta\ll1$.

\section*{(b) The current}

\textit{Use the constant $\theta$ to find $J$ as a function of $V$ and $L$, and the profiles of field and charge.}

\medskip
Free and trapped electrons both act as sources of the field, but only the free ones carry current. The $x$ component of the field is $-E$ and the charge density is $-q(n+n_t)$, so the two minus signs in Gauss's law cancel:
\begin{equation}
\varepsilon\frac{dE}{dx}=q(n+n_t)=\frac{qn}{\theta},
\qquad
J=q\mu nE .
\label{gov}
\end{equation}
The first relation gives $qn=\theta\varepsilon\,dE/dx$. Inserted in the second,
\begin{equation}
J=\theta\varepsilon\mu\,E\frac{dE}{dx}
=\frac{\theta\varepsilon\mu}{2}\frac{d(E^2)}{dx}.
\end{equation}
In a steady state $J$ is the same at every $x$. Integration from $x=0$, where $E=0$, gives
\begin{equation}
E(x)=\sqrt{\frac{2Jx}{\theta\varepsilon\mu}} .
\end{equation}
The voltage is the integral of the field, with $\int_0^L\sqrt{x}\,dx=\tfrac23L^{3/2}$:
\begin{equation}
V=\frac23\sqrt{\frac{2J}{\theta\varepsilon\mu}}\;L^{3/2}
\quad\Longrightarrow\quad
V^2=\frac{8}{9}\,\frac{JL^3}{\theta\varepsilon\mu}.
\end{equation}
Solving for $J$,
\begin{equation}
\boxed{\,J=\frac98\,\theta\,\varepsilon\mu\,\frac{V^2}{L^3}\,}
\label{law}
\end{equation}
Without traps $\theta=1$, and this is the Mott--Gurney law. Shallow traps far from filling keep its form and multiply it by the free fraction of the total injected density.

Since $E\propto\sqrt{x}$ and its integral is $V$,
\begin{equation}
E(x)=\frac32\frac{V}{L}\sqrt{\frac{x}{L}},
\qquad
n+n_t=\frac{\varepsilon}{q}\frac{dE}{dx}
=\frac{3\varepsilon V}{4qL^2}\sqrt{\frac{L}{x}} .
\label{prof}
\end{equation}
Neither profile contains $\theta$. At given $V$ and $L$ the traps do not change how much charge is stored or where it sits; they change how much of it moves.

A case with $N_t=3N_1$ shows which ratio enters the law: here $\theta=1/4$, while $n/n_t=1/3$. Solving the transport equations with the full occupation (\ref{occ}), at a voltage low enough that few traps fill, gives $0.2502$ times the trap-free current.

\section*{(c) How long does an electron take to cross?}

\textit{Find the transit time in two ways.}

\medskip
Averaged over all electrons, a fraction $\theta$ of the time is spent free, so the mean velocity is $\theta\mu E$ and the time found below is a mean. With the profile (\ref{prof}) and $\int_0^L x^{-1/2}dx=2\sqrt L$,
\begin{equation}
t=\int_0^L\frac{dx}{\theta\mu E}
=\frac{2L^{3/2}}{3\theta\mu V}\int_0^L\frac{dx}{\sqrt x}
=\frac43\,\frac{L^2}{\theta\mu V}.
\end{equation}
Alternatively, $t$ is the stored charge divided by the current. By Gauss's law the stored charge per area is $\varepsilon E(L)=3\varepsilon V/(2L)$, and
\begin{equation}
\frac{3\varepsilon V}{2L}\cdot\frac{8L^3}{9\theta\varepsilon\mu V^2}
=\frac43\,\frac{L^2}{\theta\mu V},
\end{equation}
in agreement. For the steady current and the mean transit time, the film behaves as if all its charge moved with the mobility $\theta\mu$; single electrons can differ widely from this mean, as part (e) shows.

\section*{(d) How far is ``far from filling''?}

\textit{By (\ref{prof}) the density diverges at the injecting contact, so $n\ll N_1$ must fail close to it. Find the error in $J$ caused by partial filling of the traps, and what happens when the traps do fill.}

\medskip
Keep the full occupation (\ref{occ}). With $M=N_1+N_t$,
\begin{equation}
n+n_t=n\,\frac{n+M}{n+N_1}.
\end{equation}
Define $a=J/(q\mu)$, so that $n=a/E$. Gauss's law, solved for $dx$, becomes
\begin{equation}
dx=\frac{\varepsilon\,dE}{q(n+n_t)}
=\frac{\varepsilon}{qa}\,E\,\frac{N_1E+a}{ME+a}\,dE
=\frac{\varepsilon}{qa}\,E\left[\theta+\frac{(1-\theta)a}{ME+a}\right]dE .
\label{dx}
\end{equation}
The last step uses $\theta M=N_1$: over the common denominator the bracket has numerator $\theta ME+\theta a+(1-\theta)a=N_1E+a$.

Let $E_L=E(L)$ and $\nu=n(L)/N_1=a/(N_1E_L)$. In the second term of the bracket we replace $ME+a$ by $ME$. For $L$ this omits a relative term of size $2(1-\theta)\theta\nu^2\ln[1+1/(\theta\nu)]$, and for $V$ one of at most $3(1-\theta)\theta\nu^2$. Both are negligible for $\nu\ll1$. Integrating $dx$ and $E\,dx$ from $0$ to $E_L$,
\begin{align}
L&=\frac{\varepsilon}{qa}\left[\frac{\theta E_L^2}{2}+\frac{(1-\theta)aE_L}{M}\right]
=\frac{\varepsilon\theta E_L^2}{2qa}\,\bigl[1+2(1-\theta)\nu\bigr],\\
V&=\frac{\varepsilon}{qa}\left[\frac{\theta E_L^3}{3}+\frac{(1-\theta)aE_L^2}{2M}\right]
=\frac{\varepsilon\theta E_L^3}{3qa}\,\bigl[1+\tfrac32(1-\theta)\nu\bigr],
\end{align}
where $a/(\theta ME_L)=\nu$ was used. Now compare the true current $J=q\mu a$ with the law (\ref{law}) at the same $V$ and $L$:
\begin{equation}
\frac{J}{J_{\rm law}}=\frac{8qa}{9\theta\varepsilon}\frac{L^3}{V^2}
=\frac{[1+2(1-\theta)\nu]^3}{[1+\frac32(1-\theta)\nu]^2}
\simeq1+3(1-\theta)\nu .
\label{ratio}
\end{equation}
The prefactors cancel because $(1/2)^3/(1/3)^2=9/8$, and the last step is $6-3=3$.

It remains to express $\nu$ by the voltage. To leading order $n(L)=\theta\cdot3\varepsilon V/(4qL^2)$. With $\theta/N_1=1/M=(1-\theta)/N_t$,
\begin{equation}
\nu=\frac{3\varepsilon V(1-\theta)}{4qL^2N_t}=\frac38(1-\theta)\frac{V}{V_{\rm TFL}},
\qquad
V_{\rm TFL}=\frac{qN_tL^2}{2\varepsilon},
\end{equation}
and therefore
\begin{equation}
\frac{J}{J_{\rm law}}\simeq1+\frac98(1-\theta)^2\,\frac{V}{V_{\rm TFL}} .
\label{corr}
\end{equation}
The trap-filled limit $V_{\rm TFL}$ is the voltage at which every trap is full and free charge is still negligible: then $dE/dx=qN_t/\varepsilon$, and two integrations give $qN_tL^2/(2\varepsilon)$. Within the drift model the law holds for $V\ll V_{\rm TFL}$; diffusion also limits it at low voltage, as part (f) shows. The correction comes from partial filling along the film, not from the layer where $n>N_1$. For the film of part (e) that layer is formally $0.4$ nm wide, less than the trap spacing of $22$ nm, and adds only $0.08\,\%$ to a total of $3.5\,\%$. Within the drift model the contact layer thus does little harm; diffusion changes this, as part (f) shows.

For $\theta\ll1$ the opposite limit is also within reach. The omitted terms are then small even for large $\nu$, as long as $\theta\nu^2\ln[1/(\theta\nu)]\ll1$. The same expressions for $L$ and $V$, with $a/E_L=\nu N_1\simeq\nu\theta N_t$, give
\begin{equation}
\frac{V}{V_{\rm TFL}}=\frac{8\nu}{3}\,\frac{1+\frac32\nu}{(1+2\nu)^2},
\qquad
\frac{J}{J_{\rm law}}=\frac{(1+2\nu)^3}{(1+\frac32\nu)^2}.
\end{equation}
As $\nu$ grows, $V$ approaches $V_{\rm TFL}$ while $J/J_{\rm law}$ keeps rising as $32\nu/9$. The current climbs almost vertically, since added electrons find no empty traps. At $\nu=100$ the formulas give $V=0.997\,V_{\rm TFL}$ and a current $356$ times the law; numerical integration with the example's traps gives the same values.

\section*{(e) A thick low-$k$ film}

\textit{Evaluate the results for an organosilicate film with these rough, round parameters: relative permittivity $2.7$, $L=1000$ nm, $V=10$ V, $T=300$ K, $\mu=1$ cm$^2$/Vs, $N_t=10^{17}$ cm$^{-3}$, $E_t=0.70$ eV, $g=2$. Take $N_c=2.51\times10^{19}$ cm$^{-3}$, the value for the free-electron mass.}

\medskip
With $kT=0.02585$ eV,
\begin{equation}
N_1=\frac{2.51\times10^{19}}{2}\,e^{-0.70/0.02585}\ \text{cm}^{-3}
=2.18\times10^{7}\ \text{cm}^{-3},
\qquad
\theta\simeq\frac{N_1}{N_t}=2.18\times10^{-10}.
\end{equation}
The trap-free current would be $26.9$ A/cm$^2$. With traps,
\begin{equation}
J=2.18\times10^{-10}\times26.9\ \text{A/cm}^2
=5.9\times10^{-9}\ \text{A/cm}^2
=5.9\times10^{-5}\ \text{A/m}^2 .
\end{equation}
At the exit the field is $1.5\times0.10=0.15$ MV/cm. The total density there is $1.12\times10^{15}$ cm$^{-3}$, of which $2.4\times10^{5}$ cm$^{-3}$ is free. The mean transit time is $6.1$ s. It need not be typical: a free electron crosses in $1.3$ ns, and with the free-electron thermal velocity it is captured about $1.4$ times on average for a capture cross-section of $10^{-15}$ cm$^2$ and $0.14$ times for $10^{-16}$ cm$^2$. In the latter case $87\,\%$ cross without capture, and the mean is set by the few that stay trapped for about $40$ s. These are upper estimates of capture: at this low mobility the electron must also diffuse to the trap, which for an absorbing sphere of the same cross-section lowers the two numbers to about $0.5$ and $0.09$ and leaves the mean unchanged.

At the exit $1.1\,\%$ of the traps are filled, and the trap level lies $5.2\,kT$ above the quasi-Fermi level, so a trap $27\,kT$ deep counts as shallow. With $V_{\rm TFL}=335$ V, equation (\ref{corr}) predicts a current $\tfrac98\times10/335=3.4\,\%$ above the law. Full trap statistics give $3.5\,\%$.

\section*{(f) What the model leaves out}

\textit{Estimate the neglected effects for the same film, and compare the model with real films.}

\medskip
\textbf{Diffusion.} The diffusion current is $\mu kT\,|dn/dx|$. With $n\propto x^{-1/2}$, its ratio to the drift current is
\begin{equation}
\frac{kT}{qE}\,\frac{1}{2x}=\frac{kT}{3qV}\left(\frac Lx\right)^{3/2}.
\end{equation}
This reaches 1 at $x=L\,(kT/3qV)^{2/3}\simeq9$ nm, so drift alone fails near the contact. An integration of drift plus diffusion, with constant $\theta$, unlimited density at the injecting contact and a collecting contact that leaves the profile undisturbed, gives a current $13\,\%$ above the law. The excess grows as the voltage falls, to $29\,\%$ at $3$ V and $58\,\%$ at $1$ V. At $kT/qV=10^{-5}$ it falls to $0.4\,\%$, but this is a formal limit: at $300$ K it means $2.6$ kV, far above $V_{\rm TFL}$ and breakdown. The value depends on both contacts. An ohmic collecting contact raises it to $18\,\%$, and a barrier of $1.5$ eV there brings it to about $-1\,\%$. Each further eV of collector barrier acts like about $1$ V less applied voltage (a built-in voltage), giving $-29\,\%$ at $3$ eV and $-45\,\%$ at $4$ eV. Near an ohmic injecting contact the traps are full and $\theta$ is not constant. With the full occupation (\ref{occ}), the undisturbing collecting contact and $n(0)=N_ce^{-\phi/kT}$ the excess is $16\,\%$ for $\phi=0.7$ eV, $23\,\%$ for $0.5$ eV and about $30\,\%$ for $\phi=0$, and the point of zero field lies $25$ to $62$ nm inside the film. Between it and the contact the field is reversed and reaches $0.05$, $0.17$ and about $1$ MV/cm in the three cases, and the film stores $1.4$, $2.2$ and $7.6$ times the charge found in part (c). This layer is only one to three trap spacings wide, so the smooth charge density of Gauss's law is a rough description of it and these percentages are estimates. Diffusion at low and filling at high voltage leave no range in which this excess vanishes: between $1$ and $80$ V it is smallest at $15$ to $20$ V, about $14\,\%$ for $\phi=0.7$ eV and $22\,\%$ for $0.5$ eV.

\textbf{Charged traps.} Suppose the empty traps were positively charged, with their charge compensated by fixed negative charge; uncompensated, $10^{17}$ cm$^{-3}$ would be $45$ times the mean injected density and would dominate Gauss's law. An escaping electron would have potential energy $-q^2/(4\pi\varepsilon r)-qFr$ along the easiest direction, with $F$ the field. Its maximum, at $r^2=q/(4\pi\varepsilon F)$, lies $q\sqrt{qF/(\pi\varepsilon)}$ below the zero-field edge. This is Poole--Frenkel lowering. At the mean field of $0.10$ MV/cm it is $0.146$ eV and multiplies release along that direction by about $280$. Averaged over directions, with escape against the force left unchanged, the factor is about $42$. With capture unchanged, $\theta$ would rise by a similar factor and vary with the field, and the $V^2/L^3$ form would be lost: the drift equations with the averaged factor give $23$ times the law at $10$ V and a local power of $V$ of about $4$. These numbers use the static permittivity; a high-frequency value of about $2.0$ would give $0.170$ eV and an averaged factor of about $90$. All these factors assume escape over the lowered barrier. At a mean free path far below the Coulomb radius $q^2/(4\pi\varepsilon kT)=21$ nm the escape is diffusive, and Onsager's factor $2I_1(s)/s$, with $s$ the lowering in units of $kT$, gives $16$, a current $9$ times the law and a power of $3.8$ (a factor of $32$ for the permittivity $2.0$). This radius equals the trap spacing, so neighbouring wells overlap and both estimates are rough. In either estimate neutral empty traps are essential to the law in this film.

\textbf{Tunnelling out of neutral traps.} An electron at energy $y\,kT$ below the barrier top is more abundant by $e^{y}$ than one at the top, but must tunnel through a triangular barrier. In the semiclassical approximation its transmission is $e^{-by^{3/2}}$, with $b=4\sqrt{2m}\,(kT)^{3/2}/(3\hbar qF)$ and $m$ the electron mass. Relative to release over the top, the total is
\begin{equation}
1+\int_0^{E_t/kT}e^{\,y-by^{3/2}}\,dy=1.65
\end{equation}
at the mean field. With capture unchanged, $\theta$ would rise by this factor at the mean field and vary along the film; the drift equations with such a $\theta(E)$ give a current $1.49$ times the law. Unchanged capture overstates the effect, because the same channel also captures electrons from the downstream side. For a uniform density this raises capture by $1+\int_0^{E_t/kT}e^{-by^{3/2}}dy=1.45$, which leaves a net factor of $1.14$ and a current $1.10$ times the law. The size also depends on how the trap is modelled. The estimate treats it as a wide one-dimensional well and uses the free-electron mass; with $0.5\,m$, roughly the band mass of silica, the factor is $1.9$. It also assumes coherent motion over $kT/qF=2.6$ nm, whereas $\mu=1$ cm$^2$/Vs read as band transport implies a mean free path of only $0.06$ nm, so this estimate, like the free-electron values of $N_c$ and $A$, is a rough stand-in. If release instead follows the thermally weighted density of band states at the trap site, the factor is $e^{4/(27b^2)}=1.02$. Whether tunnelling outweighs diffusion and trap filling at this field is therefore not settled by this estimate.

\textbf{Background electrons.} A free background density $n_0$ would carry the ohmic current $qn_0\mu V/L$. This equals $J$ at $n_0=3.7\times10^5$ cm$^{-3}$; the background must lie well below that. A compensated background of one tenth of this value still raises the drift current by $8\,\%$, and the full value gives $1.8$ times the law.

\textbf{The contact.} Thermionic emission over a barrier $\phi$ supplies at most $AT^2e^{-\phi/kT}$, with $A$ the free-electron Richardson constant and $\phi$ the barrier after image-force lowering ($0.073$ eV at the mean field). To supply $J$, $\phi$ must not exceed $0.91$ eV. This is necessary but not sufficient. At this low mobility the current at the contact is $q\mu n(0)E(0)$ with $n(0)\le N_ce^{-\phi/kT}$, so a near-zero field there needs $n(0)$ far above the densities in the bulk. The drift equations with $n(0)=N_ce^{-\phi/kT}$ give $J/J_{\rm law}=0.035$ at $0.91$ eV, $0.30$ at $0.85$ eV, $0.87$ at $0.80$ eV and $1.03$ at $0.75$ eV. With diffusion included the first two are unchanged and the last two become $0.89$ and $1.11$. The form of the law is the sharper test: with diffusion included, the local powers of $V$ and $L$ are $1.73$ and $-2.5$ at $0.80$ eV, but $1.94$ and $-3.0$ at $0.75$ eV (drift alone gives $1.77$ and $-2.5$, and $2.02$ and $-3.0$). At lower barriers the contact layer shortens the effective thickness, and the power of $L$ moves to $-3.1$ at $0.5$ eV and $-3.2$ at $\phi=0$. The field at the contact falls as $\phi$ is lowered, so the image-force lowering shrinks to about $0.04$ eV at $0.80$ eV and no longer helps once the point of zero field lies inside the film. Since the electron diffuses over the image barrier rather than flying over it, the lowering acts as a smaller one, about $0.05$ eV at the mean field and $0.03$ eV in the $0.80$ eV case. With the image potential in the drift and diffusion equations, bare barriers of $0.85$, $0.80$ and $0.75$ eV give $0.66$, $1.00$ and $1.11$ times the law.

\textbf{Real films.} At $10$ V the thickness of $1000$ nm keeps the mean field at $0.10$ MV/cm; a thinner film at the same voltage would have a higher field and more tunnelling out of the traps. The assumption most at risk is the contact. Between a metal and the true conduction band of a silica-like film the barrier is usually well above $0.91$ eV. Each further $0.1$ eV lowers the thermionic supply by $e^{0.1/0.02585}\simeq48$, and the leakage is then limited by the contact, not by the bulk. Equation (\ref{law}) can apply only if injection is much easier, with an effective barrier below about $0.75$ eV for these parameters, for instance through defect states near the electrode. The trap depth matters as strongly: $0.1$ eV more or less changes $\theta$ by the same factor of 48, and real films have a spread of depths. At $105\,^\circ$C, with mobility and trap parameters held fixed and $N_c\propto T^{3/2}$, $J$ is about $380$ times its value at $300$ K. Finally, $V_{\rm TFL}$ corresponds to a mean field of $3.4$ MV/cm and an exit field of $6.7$ MV/cm, comparable with the roughly several MV/cm at which such films break down. The tunnelling factor above is already about $50$ at $1$ MV/cm and $2\times10^4$ at $2$ MV/cm for the free-electron mass, and about $460$ and $1.6\times10^6$ for $0.5\,m$. Counting capture through the same channel lowers the free-mass values to $17$ and $4.5\times10^3$. The density-of-states model, with states counted down to the trap level, gives the smaller but still large factors $6$ and $1.3\times10^3$ for the free-electron mass. Field-independent release thus fails well below $V_{\rm TFL}$, and the steep rise of part (d) is not to be expected in that form in this film. The current found in (e) is thus the model's value for an assumed set of traps and an ideal contact, not a prediction for a given film. The values of part (e), apart from the capture estimates, are listed in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS
relative permittivity k = 2.7
thickness L = 1000 nm
voltage V = 10.0 V
temperature T = 300 K
free mobility mu = 1.0 cm2/Vs
trap density Nt = 1.00e+17 cm^-3
trap depth Et = 0.70 eV; degeneracy g = 2
RESULTS OF THE LAW
thermal energy kT = 0.02585 eV
band density Nc = 2.509e+19 cm^-3
N1 = 2.183e+07 cm^-3
free fraction theta = 2.183e-10
trap-free current = 2.689e+01 A/cm2
current with traps J = 5.871e-09 A/cm2
current with traps J = 5.871e-05 A/m2
effective mobility theta*mu = 2.183e-10 cm2/Vs
mean field = 0.100 MV/cm
exit field = 0.150 MV/cm
total density at exit = 1.119e+15 cm^-3
free density at exit = 2.443e+05 cm^-3
transit time = 6.11 s
FILLING
trap filling at exit = 1.12 %
trap level above quasi-Fermi level at exit = 5.17 kT
V_TFL = 335.1 V
mean field at V_TFL = 3.35 MV/cm
J(full statistics)/J(law) = 1.0346
first-order prediction of that ratio = 1.0336
CHECKS OF THE FORM
power of V far from filling = 2.0002
power of L far from filling = -3.0001
Nt = 3 N1: J/J(trap-free) = 0.2502
n(L) = 100 N1: V/V_TFL = 0.9967
n(L) = 100 N1: J/J(law) = 356.2
drift-diffusion/law at kT/qV = 1e-5: 1.0037
NEGLECTED EFFECTS
drift-diffusion/law in the example = 1.133
Poole-Frenkel lowering, charged traps = 0.146 eV
Poole-Frenkel emission factor = 284.2
tunnelling-assisted emission factor = 1.65
largest background density = 3.66e+05 cm^-3
largest injection barrier = 0.91 eV
free density at exit / Nc = 9.7e-15
hot temperature = 378.15 K
J(hot)/J(300 K), fixed mobility = 381.1
\end{verbatim}
